# A Flux-Conserving Grid for the BenDaniel-Duke Operator at Abrupt Interfaces

## Four nodes and one interface

Take a particle whose mass is 1 to the left of $z=0$ and 2 to the right. Let its energy equal the potential everywhere, so that only the kinetic term remains:

$$\frac{d}{dz}\left(\frac1m\frac{d\psi}{dz}\right)=0 .$$

The quantity $J=\psi'/m$ is then constant. With $J=1$ the slope of $\psi$ is 1 on the left and 2 on the right: the wave function is a straight line with a kink.

Place nodes at $z=-3h/2,\,-h/2,\,h/2,\,3h/2$, so that the interface lies midway between the second and third. The exact increments of $\psi$ over the three links are $h$, $\tfrac h2\cdot1+\tfrac h2\cdot2=\tfrac32h$, and $2h$. The three link slopes are therefore $1,\ \tfrac32,\ 2$. If each slope is divided by the mean mass of its link, $1,\ \tfrac32,\ 2$, the result is 1 each time. A scheme that equates these link fluxes reproduces the solution for any $h$.

Now expand the derivative first. With $w=1/m$,

$$(w\psi')'=w\psi''+w'\psi' ,$$

and central differences at node $i$ give

$$\frac{w_i(\psi_{i+1}-2\psi_i+\psi_{i-1})}{h^2}+\frac{(w_{i+1}-w_{i-1})}{2h}\,\frac{(\psi_{i+1}-\psi_{i-1})}{2h}.$$

Since $\psi_{i+1}-\psi_{i-1}=(\psi_{i+1}-\psi_i)+(\psi_i-\psi_{i-1})$, this equals

$$\frac{u_i(\psi_{i+1}-\psi_i)-l_i(\psi_i-\psi_{i-1})}{h^2},\qquad u_i,\,l_i=w_i\pm\frac{w_{i+1}-w_{i-1}}4 .\tag{1}$$

Here $w=1,1,\tfrac12,\tfrac12$ on the four nodes. At the second node $u=\tfrac78$ and $l=\tfrac98$, so the slope is multiplied by $\tfrac98/\tfrac78=\tfrac97$. At the third node $u=\tfrac38$ and $l=\tfrac58$, so it is multiplied by $\tfrac53$. The total is

$$\frac97\cdot\frac53=\frac{15}7\approx2.14\quad\text{instead of }2 .$$

No $h$ appears, so refining the grid does not remove the error. The matrix shows the fault too: apart from the common factor $1/h^2$, the elements joining the second and third nodes are $\tfrac78$ one way and $\tfrac58$ the other. The flux scheme has $1/\tfrac32=\tfrac23$ in both places.

The expansion is a valid identity where $w$ is differentiable. At a jump, $w'$ is a delta function multiplying the discontinuous $\psi'$, and that product has no definite value. The difference formula assigns it one, and it is the wrong one.

## The flux scheme in general

For an envelope function in a layered semiconductor the BenDaniel-Duke operator is

$$H\psi=-C\frac{d}{dz}\left(w\frac{d\psi}{dz}\right)+V\psi,\qquad w=\frac1m,\quad C=\frac{\hbar^2}{2m_0},$$

with $m$ in units of the free-electron mass $m_0$. This ordering of mass and derivatives is an assumption of the envelope model. The question here is how to discretise it, with $m$ and $V$ piecewise constant and $\psi=0$ at the ends of a large box.

Write $J=w\psi'$. The eigenvalue equation becomes

$$CJ'=(V-E)\psi .\tag{2}$$

The right side is bounded, so its integral over a vanishing interval around an interface is zero and $J$ is continuous. Because $\psi'=mJ$ is bounded, $\psi$ is continuous too. The slope must jump by $\psi'_R/\psi'_L=m_R/m_L$.

Two integrations give the scheme. Integrating (2) over the cell $[z_i-h/2,\,z_i+h/2]$ gives

$$C\,(J_{i+1/2}-J_{i-1/2})\approx h\,(V_i-E)\,\psi_i ,$$

where $V_i$ is the mean of $V$ over the cell. Integrating $\psi'=mJ$ over the link from $z_i$ to $z_{i+1}$, where $J$ varies little, gives $\psi_{i+1}-\psi_i\approx h\langle m\rangle J_{i+1/2}$. Hence

$$J_{i+1/2}=w_{i+1/2}\frac{\psi_{i+1}-\psi_i}h,\qquad w_{i+1/2}=\frac1{\langle m\rangle_{i+1/2}},\tag{3}$$

$$(H_h\psi)_i=-\frac C{h^2}\left[w_{i+1/2}(\psi_{i+1}-\psi_i)-w_{i-1/2}(\psi_i-\psi_{i-1})\right]+V_i\psi_i .\tag{4}$$

If the interface lies on a node, each link has a single mass and the half-grid value is unambiguous, but $V$ at that node must be the average of both sides. If it lies midway, $V$ is unambiguous and the link needs the mean mass.

**Symmetry.** Row $i$ contains $-Cw_{i+1/2}/h^2$ in column $i+1$, and row $i+1$ contains the same number in column $i$. The matrix is real and symmetric, so its levels are real and states of different energy are orthogonal.

**Current.** For real $E$, multiply $(H_h\psi)_i=E\psi_i$ by $\psi_i^*$ and take the imaginary part. Terms in $|\psi_i|^2$ are real and drop out. Since $\operatorname{Im}(\psi_i^*\psi_{i-1})=-\operatorname{Im}(\psi_{i-1}^*\psi_i)$,

$$w_{i+1/2}\operatorname{Im}(\psi_i^*\psi_{i+1})=w_{i-1/2}\operatorname{Im}(\psi_{i-1}^*\psi_i).\tag{5}$$

The discrete current is the same on every link, at any $h$.

## Why the level error is of second order

Let $\psi$ be the true state sampled on the grid, and $\varphi$ the discrete state of energy $E_h$ that tends to it, both normalised so that $h\sum_i\varphi_i\psi_i\to1$. Define the residual $\tau=H_h\psi-E\psi$. Symmetry lets $H_h$ act on $\varphi$ instead of $\psi$, so

$$(E_h-E)\,h\sum_i\varphi_i\psi_i=h\sum_i\varphi_i\tau_i .\tag{6}$$

Away from interfaces $\tau=O(h^2)$, by Taylor expansion. The interfaces need separate treatment.

*Interface midway between nodes 0 and 1.* Measure $s$ from the interface and write $J=J_0+J'_{L,R}\,s$ on the two sides. Then

$$\int_{-h/2}^{h/2}mJ\,ds=h\langle m\rangle J_0+\frac{h^2}8\left(m_RJ'_R-m_LJ'_L\right)+O(h^3).$$

The link flux (3) is therefore $J_0+h\delta+O(h^2)$, with $\delta=(m_RJ'_R-m_LJ'_L)/(8\langle m\rangle)$. It enters node 0 and node 1 with opposite signs: $\tau_0=-C\delta+O(h)$ and $\tau_1=+C\delta+O(h)$. These residuals do not vanish as $h\to0$, but their contribution to (6) is $hC\delta(\varphi_1-\varphi_0)+O(h^2)$. The discrete slopes are bounded, so $\varphi_1-\varphi_0=O(h)$ and the whole is $O(h^2)$.

*Interface on a node.* Both link fluxes are accurate to $O(h^2)$. Replacing $\psi$ by $\psi_i$ in the cell integral also costs $O(h^2)$, because $V$ and $\psi'$ differ between the half-cells. So $h\tau_i=O(h^2)$ at that one node, and (6) is again $O(h^2)$.

Two small changes lose an order. Suppose $w$ rather than $m$ is averaged on an interface link. A link contributes $Cw(\psi_{i+1}-\psi_i)^2/h$ to $h\sum\psi H_h\psi$. Comparing the two symmetric matrices as in (6), with $w$ and $\bar w$ the correct and altered link values and $J,\bar J$ the corresponding fluxes,

$$\Delta E\simeq Ch(\bar w-w)\frac{\bar J}{\bar w}\frac Jw=ChJ\bar J\left(\frac1w-\frac1{\bar w}\right)\to ChJ^2\left(\langle m\rangle-\frac1{\langle w\rangle}\right)\tag{7}$$

per interface. It is positive, since an arithmetic mean exceeds a harmonic one. Likewise, giving an interface node the full barrier potential $V_0$ instead of $V_0/2$ raises the level by $hV_0\psi^2/2$ per interface, to first order in $h$.

## What the expanded scheme converges to

Return to (1) with an arbitrary mass step midway between nodes 0 and 1. Let $\Delta=w_R-w_L$ and $r=w_R/w_L$, and let $d$ denote link slopes. In each row the term $(V-E)\psi$ is multiplied by $h$ when written in slopes, so as $h\to0$

$$\left(w_L+\tfrac\Delta4\right)d_{1/2}=\left(w_L-\tfrac\Delta4\right)d_{-1/2},\qquad \left(w_R+\tfrac\Delta4\right)d_{3/2}=\left(w_R-\tfrac\Delta4\right)d_{1/2}.$$

Dividing by $w_L$, the four brackets are $(3+r)/4$, $(5-r)/4$, $(5r-1)/4$ and $(3r+1)/4$, in order of appearance. Eliminating $d_{1/2}$,

$$\rho\equiv\frac{\psi'_R}{\psi'_L}=\frac{(3r+1)(5-r)}{(5r-1)(r+3)},\qquad\text{correct value }\frac1r .\tag{8}$$

For $r=\tfrac12$ this is the $15/7$ found by hand. The ratio of right to left flux $J$ is $r\rho$ instead of 1.

**Small contrast.** Put $\lambda=\ln r$, $x_L=\Delta/4w_L=(r-1)/4$ and $x_R=\Delta/4w_R=(1-1/r)/4$. Then

$$\ln\rho=\ln\frac{1-x_L}{1+x_L}+\ln\frac{1-x_R}{1+x_R}=-2(x_L+x_R)-\tfrac23(x_L^3+x_R^3)-\dots$$

The first sum is $x_L+x_R=(r-1/r)/4=\tfrac12\sinh\lambda$, and to leading order $x_L^3+x_R^3=\lambda^3/32$. So

$$\ln(r\rho)=\lambda-\left(\lambda+\frac{\lambda^3}6\right)-\frac{\lambda^3}{48}+\dots=-\frac3{16}\lambda^3+\dots\tag{9}$$

The error is cubic in the logarithm of the mass ratio, which is why it can pass unnoticed.

**Graded interfaces.** Let $w$ grow geometrically over $N$ links, by $e^{\mu}$ each, with $\mu=\lambda/N$, in a layer thin enough to neglect $(V-E)\psi$. At each of the $N-1$ interior nodes $x=\tfrac12\sinh\mu$, which contributes $-\mu-\mu^3/4$ to $\ln\rho$. The two end nodes together contribute $-\mu-\tfrac3{16}\mu^3$, as in (9). The mismatch is

$$\ln(r\rho)\simeq-\frac{\lambda^3}{N^3}\left(\frac{N-1}4+\frac3{16}\right),$$

which falls as $1/N^2$. For a grading of fixed width, $N\propto1/h$ and second-order convergence returns.

**Large contrast.** A positive weight $g_i$ with $g_iu_i=g_{i+1}l_{i+1}$ makes $g_iH_{ij}$ symmetric. It exists when all $u_i,l_i$ are positive, which for a single step means $\tfrac15<r<5$. The levels are then real, but states are orthogonal with the weight $g$, not in the ordinary sum. Beyond a mass ratio of 5 a coefficient changes sign and reality is no longer guaranteed.

**Scattering.** The argument for (5), applied to (1), gives $u_i\operatorname{Im}(\psi_i^*\psi_{i+1})=l_i\operatorname{Im}(\psi_{i-1}^*\psi_i)$. Across one step the physical current is thus multiplied by $r\rho$, and $T=(1-R)\,r\rho$. Exchanging the materials turns $r\rho$ into its inverse, so in a structure made of only two materials that begins and ends in the same one, with each interface midway, the factors cancel. There $T+R=1$ holds although every slope jump is wrong, and it is no evidence of correctness.

## A 10 nm quantum well

Consider a well with $m_W=0.043$, $m_B=0.075$, depth $V_0=0.52$ eV and width $L=10$ nm. These are rough room-temperature values typical of InGaAs between InAlAs barriers lattice-matched to InP.

Put $k=\sqrt{m_WE/C}$ and $\kappa=\sqrt{m_B(V_0-E)/C}$, with $C=0.0381$ eV nm². For an even state $\cos kz$, a slope jump $\rho$ at $L/2$ requires $-\kappa=-\rho k\tan(kL/2)$. For an odd state, $-\kappa=\rho k\cot(kL/2)$. Since $-\cot x=\tan(x-\pi/2)$, both are contained in

$$\frac{kL}2=(n-1)\frac\pi2+\arctan\frac\kappa{\rho k}.\tag{10}$$

The true operator has $\rho=m_B/m_W=1.744$, and the levels are 48.52, 194.90 and 428.67 meV. For the first, $k=0.234$ and $\kappa=0.963$ nm⁻¹. The left side is 1.170, and the right side is $\arctan(0.963/0.408)=1.170$.

Here $r=0.5733$, and (8) gives $\rho=1.805$, so the flux $J$ is wrong by the factor $r\rho=1.035$. Its logarithm is 0.0343, of which the cubic law supplies 0.0323. A larger $\rho$ reduces the arctangent in (10), so the levels fall. With both interfaces midway between nodes, the errors of $E_1$ relative to the exact model level are:

| $h$ (nm) | flux (meV) | expanded (meV) |
|---|---|---|
| 0.2 | −0.116 | +0.359 |
| 0.1 | −0.029 | −0.132 |
| 0.05 | −0.007 | −0.430 |
| 0.025 | −0.002 | −0.593 |

The flux error falls by four at each halving. The expanded error passes through zero between the first two grids and then grows. Extrapolated to $h=0$, its levels are 47.755, 192.779 and 426.935 meV, which agree to all printed digits with (10) evaluated at the unrounded $\rho$ of (8). The lasting errors are −0.77, −2.12 and −1.74 meV. They depend on where the interfaces fall: with each interface on a node that carries the mean of $1/m$, they are about −0.2, −0.6 and −0.5 meV, smaller but still not zero. The apparent accuracy at $h=0.1$ nm is a cancellation between a grid error and a wrong limit.

The other predictions were tested as well:

- Fluxes extrapolated to the interface from both sides have the ratio 0.99999 in the flux scheme at $h=0.025$ nm. The expanded scheme gives 1.0349 after extrapolation in $h$.
- At $h=0.025$ nm, averaging $1/m$ on the link shifts $E_1$ by 0.031 meV, as (7) predicts. The wrong node potential shifts it by 0.294 meV, against a first-order prediction of 0.296.
- At $h=0.2$ nm the first and third expanded states have an ordinary overlap of $7\times10^{-4}$. With the weight $g$ it vanishes to rounding.
- For an electron of 0.70 eV crossing one step from well to barrier material, $T+R$ is 1.0000 in the flux scheme and 1.0276 in the expanded one.
- With the barrier mass raised to 4 times the well mass, the computed expanded levels are real. At 6 times, imaginary parts reach 0.14 eV in the spectrum of the matrix. The complex eigenvalues lie above the barrier edge, with real parts from about 0.75 eV upward, and the three lowest levels stay real. Both results are for $h=0.2$ nm and a box 30 nm long. The size of the imaginary parts depends on the box: at 70 nm it is 0.11 eV.
- With tanh grading of length 0.5 nm, the two schemes differ in $E_1$ by 0.0033 meV at $h=0.05$ nm and 0.0008 meV at 0.025 nm, a factor of four.

## Beside a real well

The spacing $E_2-E_1$ is 146.4 meV, a wavelength of 8.47 µm; the expanded scheme's limit gives 8.55 µm. The physical approximations matter more. For the second and third levels the largest effect sized here is nonparabolicity. Let the masses vary as $m_W(1+E/E_{gW})$ and $m_B[1+(E-V_0)/E_{gB}]$, with the gaps set, for illustration, to 0.74 and 1.46 eV. The levels then shift by +2.3, −16.6 and −86.7 meV, and the wavelength becomes 9.7 µm. The heavier well mass lowers the levels. The lighter barrier mass raises them, because $\kappa/\rho\propto1/\sqrt{m_B}$ in (10), and for the first level this wins. A shift of 87 meV means that the parabolic third level should not be used for design.

Of the other effects, each taken alone in the parabolic model, the first three shift the second level by clearly less. For the first level the width change is about as large as the nonparabolic shift, which is a near cancellation and falls to 2.0 meV if the barrier gap is taken as 1.55 eV. The fourth is given only as a scale:

- One extra monolayer of width, about 0.29 nm, lowers $E_1$ and $E_2$ by 2.0 and 8.2 meV.
- In-plane motion with energy $k_BT=25.9$ meV at 300 K costs less in the heavier barrier, which lowers the effective offset and these levels by 0.3 and 1.1 meV.
- A field of 50 kV/cm shifts them by −1.0 and +0.2 meV.
- A charge of $2\times10^{11}$ electrons per cm², spread evenly over the well, with relative permittivity 14 and a field symmetric about the centre, produces a centre-to-edge potential energy of 3.2 meV. This is a scale for the level shifts, not a shift itself.

Many-body shifts of the absorption line are not included. In this well the expanded scheme's lasting error is thus smaller than the nonparabolic shift of each level. The reason to prefer the flux form is that its error vanishes with $h$, at the same cost per grid point, and that it keeps current and orthogonality intact when the mass contrast is larger. The full figures are in the numerical output.

## Numbers as computed

```
hbar^2/(2 m0) = 0.038100 eV nm^2
well mass 0.043 m0, barrier mass 0.075 m0, offset 0.52 eV, width 10.0 nm
exact levels of the model E1 E2 E3 (meV): [ 48.521 194.9   428.674]
largest |H - H^T| at h = 0.2 nm: flux 0.0e+00 eV, expanded 4.726 eV
overlap <1|3>: flux 1.1e-14, expanded 6.61e-04, expanded with weight 8.7e-15
E1 error (meV) against the exact level:  h(nm)  flux  expanded
   0.200    -0.11552     0.35905
   0.100    -0.02897    -0.13181
   0.050    -0.00725    -0.43008
   0.025    -0.00181    -0.59309
flux-form order: interface midway 2.000, on a node 2.000
expanded scheme, h -> 0 extrapolated (meV): [ 47.755 192.779 426.935]
levels predicted from its slope jump (meV): [ 47.755 192.779 426.935]
lasting error of expanded scheme (meV): [-0.766 -2.122 -1.739]
h = 0.025 nm, averaging 1/m on the link: E1 shift 0.0310 meV, predicted 0.0310
h = 0.025 nm, barrier V on interface node: E1 shift 0.2935 meV, predicted 0.2956
r = 0.57333, correct slope jump 1/r = 1.74419, expanded rho = 1.80512
flux ratio barrier/well, state 1: flux form 0.999986, expanded 1.03489, predicted r*rho 1.03493
ln(r*rho) = 0.03434, cubic law 0.03228 (coefficient -3/16)
step at E = 0.70 eV: exact T 0.80186; flux T 0.80186, T+R 1.00000000
  expanded T 0.81711, R 0.21047, T+R 1.02758
expanded scheme, largest |Im E|: mass ratio 4 0.0e+00 eV, mass ratio 6 0.137 eV
tanh grading length 0.5 nm, E1 expanded - flux: h=0.05 nm 0.00328 meV, h=0.025 nm 0.00082 meV
E2-E1 = 146.38 meV, wavelength 8.470 um; expanded scheme 8.549 um
rough gaps used: well 0.74 eV, barrier 1.46 eV
nonparabolic levels (meV): [ 50.79 178.28 341.93] shifts: [  2.27 -16.62 -86.74]
nonparabolic E2-E1 = 127.50 meV, wavelength 9.725 um
well wider by 0.29 nm, shifts (meV): [ -2.04  -8.17 -16.18]
in-plane energy kT = 25.85 meV at 300 K, shifts (meV): [-0.263 -1.064 -3.133]
field 50 kV/cm, shifts of E1 E2 (meV): [-0.991  0.233]
  WKB escape factor of level 3 in that field: 3.3e-05
space charge of 2e+11 cm^-2, eps_r 14: centre-to-edge potential energy 3.23 meV
```
